# Appendix: The lattice-gas coexistence curve and its four-state model

## Premises and conventions

Silver atoms on W(110) are modelled as a lattice gas. The adsorption sites are taken to form the centred rectangular net of an unreconstructed bcc(110) face, with edges $a$ and $\sqrt2\,a$. Each site $i$ holds $n_i=0$ or $1$ atom. An isolated atom has energy $\varepsilon$, and each occupied nearest-neighbour pair, counted once, adds $w<0$. All other interactions are set to zero.

The nearest neighbours of a site lie at $\pm\mathbf a_1$ and $\pm\mathbf a_2$, where

$$\mathbf a_1=a\left(\tfrac12,\tfrac1{\sqrt2}\right),\qquad \mathbf a_2=a\left(-\tfrac12,\tfrac1{\sqrt2}\right).$$

Their distance is $\sqrt3\,a/2$, and the next distance is $a$. Writing a site as $p\,\mathbf a_1+q\,\mathbf a_2$ and labelling it $(p,q)$ turns the nearest-neighbour bonds into those of a square lattice. The coordination number is therefore $z=4$. The mirror symmetry of the net makes the four bonds equal.

The coverage $\theta$ is the mean of $n_i$, $\mu$ is the chemical potential and $k$ is Boltzmann's constant. For the numbers, $w$ is assumed to be −100 meV. This is a parameter of the model, so the temperatures and coverages below belong to the model.

## The map and the general statement

The grand-canonical energy is

$$\mathcal H=w\sum_{\langle ij\rangle}n_in_j+(\varepsilon-\mu)\sum_i n_i .$$

Insert $n_i=(1+s_i)/2$ with $s_i=\pm1$. Each bond gives $w(1+s_i+s_j+s_is_j)/4$, and each site belongs to $z$ bonds. For $N_s$ sites with periodic boundaries,

$$\mathcal H=-J\sum_{\langle ij\rangle}s_is_j-H\sum_i s_i+N_s\left[\frac{zw}{8}+\frac{\varepsilon-\mu}{2}\right],$$

$$J=\frac{|w|}{4},\qquad H=\frac{\mu-\varepsilon}{2}-\frac{zw}{4}.$$

Reversing all spins exchanges atoms and vacancies. The energy is unchanged by this exchange when $H=0$, which fixes

$$\mu_c=\varepsilon+\frac{zw}{2}.$$

With $z=4$ and the assumed $w$, $\mu_c-\varepsilon$ is −200 meV.

For the infinite square lattice with equal ferromagnetic bonds and $H=0$, the theorems of Onsager and Yang give the critical point $\sinh(2J/kT_c)=1$ and the spontaneous magnetisation $m=[1-\sinh^{-4}(2J/kT)]^{1/8}$ for $T<T_c$. Since $2J=|w|/2$,

$$kT_c=\frac{|w|}{2\ln(1+\sqrt2)},\qquad
\theta_\pm=\frac12\left\{1\pm\left[1-\sinh^{-4}\!\left(\frac{|w|}{2kT}\right)\right]^{1/8}\right\}.$$

The factor multiplying $|w|$ in $kT_c$ is 0.567, so $T_c$ is 658 K for the assumed $w$.

In mean-field theory a spin feels the field $zJm$ at $H=0$, hence $m=\tanh(zJm/kT)$. A nonzero solution requires the slope at $m=0$ to exceed one. This gives $kT_c^{\rm MF}=zJ=z|w|/4$, or 1160 K here.

## Four states on a ring of two sites

Wrap the square lattice into an infinitely long strip by identifying $(p,q+2)$ with $(p,q)$. A ring at fixed $p$ then has two sites and four states. The sites $(p,q+1)$ and $(p,q-1)$ coincide, so two bonds join the sites of a ring. Two further bonds join each site to the neighbouring rings. Every site keeps $z=4$ bonds, and the values of $J$ and $\mu_c$ carry over unchanged.

At $\mu=\mu_c$ one has $\varepsilon-\mu=2|w|$. The energy within a ring is

$$E=-2|w|\,n_1n_2+2|w|(n_1+n_2).$$

It is zero for the empty ring and $2|w|$ for both a half-filled and a full ring. Define

$$v=e^{-|w|/kT}.$$

Assign half of each ring energy to each adjacent link. A half-filled or full ring contributes a factor $v$ to a link, and an empty ring contributes 1. The bonds between rings contribute $v^{-(n_1n_1'+n_2n_2')}$. In the order full, first site occupied, second site occupied, empty, the transfer matrix is

$$V=\begin{pmatrix}1&v&v&v\\ v&v&v^2&v\\ v&v^2&v&v\\ v&v&v&1\end{pmatrix}.$$

Exchanging atoms and vacancies reverses the order of the states and leaves $V$ unchanged. Thus the mean coverage at $\mu_c$ is $1/2$ at every $T>0$.

The symmetry also solves the matrix. Use the normalised combinations

$$|a\rangle=\frac{|11\rangle+|00\rangle}{\sqrt2},\quad
|b\rangle=\frac{|10\rangle+|01\rangle}{\sqrt2},\quad
|c\rangle=\frac{|11\rangle-|00\rangle}{\sqrt2},\quad
|d\rangle=\frac{|10\rangle-|01\rangle}{\sqrt2}.$$

The states $|c\rangle$ and $|d\rangle$ are eigenvectors with eigenvalues $\lambda_c=1-v$ and $\lambda_d=v(1-v)$. The other two states form the block

$$\begin{pmatrix}1+v&2v\\2v&v+v^2\end{pmatrix},$$

whose eigenvalues are

$$\lambda_\pm=\frac12\left[(1+v)^2\pm D\right],\qquad D=\sqrt{(1-v^2)^2+16v^2}.$$

The leading eigenvector is $|0\rangle=\alpha|a\rangle+\beta|b\rangle$, with

$$\alpha^2=\frac12\left[1+\frac{1-v^2}{D}\right].$$

## Order within the strip

Let $M=n_1+n_2-1$. It equals $1$ on a full ring, $0$ on a half-filled ring and $-1$ on an empty ring, so the ring coverage is $(1+M)/2$. Because $M|a\rangle=|c\rangle$ and $M|b\rangle=0$, one has $M|0\rangle=\alpha|c\rangle$. The correlation between rings a distance $r$ apart is therefore a single exponential:

$$\langle M_0M_r\rangle=m_2^2\,\rho^r,\qquad m_2=\alpha,\qquad \rho=\frac{\lambda_c}{\lambda_+}.$$

The amplitude defines a pair of strip coverages,

$$\theta_\pm^{(2)}=\frac12\left\{1\pm\sqrt{\frac12\left[1+\frac{1-v^2}{D}\right]}\right\}.$$

On the infinite lattice at $H=0$ and $T<T_c$, the state symmetric under spin reversal is an equal mixture of the two phases. Its spin correlation tends to $m^2$ at large distance. Thus $m_2$ is the strip's counterpart of $m$, with one difference: the factor $\rho^r$. The nonzero off-diagonal element $2v$ lifts $\lambda_+$ above $1+v$, so $\rho<1$ for $T>0$. The correlation vanishes as $r\to\infty$, and the strip has no coexistence at $T>0$.

The isotherm shows the same difference. A small change of $\mu$ from $\mu_c$ couples to the sum of $M$ over all rings. Linear response and the geometric series give

$$\left.\frac{\partial\theta}{\partial\mu}\right|_{\mu_c}
=\frac1{2kT}\sum_{r=-\infty}^{\infty}\langle M_0M_r\rangle
=\frac{m_2^2}{2kT}\,\frac{1+\rho}{1-\rho}.$$

The slope is finite, so the strip has no coverage jump. Its central tangent crosses the interval from $\theta_-^{(2)}$ to $\theta_+^{(2)}$, of length $m_2$, over the chemical-potential range

$$\Delta\mu=\frac{2kT}{m_2}\,\frac{1-\rho}{1+\rho}.$$

For small $v$, $(1-\rho)/(1+\rho)=v+O(v^2)$ and $m_2\to1$. Hence $\Delta\mu$ approaches $2kTv$ and vanishes as $T\to0$. On the infinite lattice the coverage jumps by $m$ at $\mu_c$ throughout $0<T<T_c$.

## Comparison of the two curves

In terms of $v$, the general coexistence curve is

$$\theta_\pm=\frac12\left\{1\pm\left[1-\frac{16v^2}{(1-v)^4}\right]^{1/8}\right\}.$$

The bracket vanishes at $v_c=3-2\sqrt2$, which reproduces $T_c$. Expansion of the two lower branches gives

$$\theta_-=v^2+4v^3+O(v^4),\qquad
\theta_-^{(2)}=v^2+O(v^4).$$

The terms of the first series can be counted directly on the infinite lattice. At $\mu_c$, a set of $N$ atoms with $B$ occupied bonds has weight $v^{2N-B}$ relative to the empty lattice. An isolated atom has weight $v^2$. An adjacent pair has weight $v^3$, occurs in two orientations per site and carries two atoms, which gives $4v^3$. All other sets have $2N-B\ge4$. The strip amplitude therefore reproduces the isolated-atom term and lacks the pair term.

For the assumed $w$ the closed forms give:

| $T$ (K) | $v$ | $\theta_-^{(2)}$, strip | $\theta_-$, infinite lattice | $\Delta\mu$, strip (meV) |
|---:|---:|---:|---:|---:|
| 300 | 0.0209 | 4.35 × 10⁻⁴ | 4.77 × 10⁻⁴ | 1.13 |
| 400 | 0.0550 | 0.00294 | 0.00389 | 4.20 |
| 500 | 0.0982 | 0.00888 | 0.0163 | 10.1 |
| 600 | 0.145 | 0.0177 | 0.0576 | 19.0 |

The upper branches follow from $\theta_+=1-\theta_-$ in both cases. At each listed temperature the strip value of $\theta_-$ is the smaller one, so its pair of coverages is more widely separated.

At $T_c$ the infinite lattice has $m=0$, whereas the strip still has $m_2=$ 0.953. As $T\to\infty$, $v\to1$ and $m_2^2\to1/2$. This is the mean square of $M$ for two independent sites, each occupied with probability $1/2$. A nonzero amplitude therefore does not by itself establish coexistence. The correlation must also persist to infinite distance.

A ring of four sites gives a further comparison with the general curve. Its transfer matrix has sixteen states. Let $m_4$ be the magnitude of the matrix element of one spin between the two leading eigenvectors. Numerical diagonalisation gives the lower coverage $(1-m_4)/2=$ 0.0152 at 500 K, which lies between the two-site and infinite-lattice values. At 300 K it gives 4.77 × 10⁻⁴, which agrees with the infinite-lattice value to within one per cent.

The comparison separates the parts of the result. The relations $J=|w|/4$ and $\mu_c=\varepsilon+zw/2$ hold in the four-state model and on the infinite lattice alike, because they follow from the bonds at each site. The critical temperature and the coverage jump at $T>0$ belong to the infinite lattice.